# Spurious Broadening from a Finite η Inside a Lead Band Gap: a numerical check

```python
"""
Result under test: inside a lead band gap a finite eta creates the spurious
broadening  Gamma_sp = -2 Im Sigma(E + i eta) ~ -2 eta dSigma/dE,  which is also
an upper bound, so eta <= f Gamma_t / (-2 dSigma/dE) keeps it below f Gamma_t.

Symbols (energies in eV, lengths in nm):
  t1, t2   alternating hoppings of one angular mode of a zigzag nanotube lead,
           t1 being the first bond seen from the end atom
  g        retarded Green function of the end atom (or ring mode), 1/eV
  V        hopping from the device level to the lead end; Sigma = V^2 g
  slope    -dSigma/dE, a pure number
  Gamma_t  tunnelling width of the level to a metal electrode
  Z        1/(1 + slope), share of the dressed state that sits on the level
"""
import numpy as np
from scipy import constants as const

HBAR = const.hbar / const.e          # eV s
KB = const.k / const.e               # eV / K
HARTREE = const.physical_constants["Hartree energy in eV"][0]

# ---------------------------------------------------------------- parameters
n_tube, q_mode = 16, 5
t_cc, bond = 2.7, 0.142
V, E_r = 0.5, 0.2
Gamma_t, fraction = 1e-6, 0.01
eta_careless = 1e-4
t1 = 2 * t_cc * abs(np.cos(np.pi * q_mode / n_tube))
t2 = t_cc
half_gap = abs(t1 - t2)
edge_distance = half_gap - E_r
cell = 1.5 * bond
diameter = n_tube * np.sqrt(3) * bond / np.pi


# ---------------------------------------------------------- derived formulas
def g_gap(E, a, b):
    """End-atom Green function in the gap; a = first hopping, b = second."""
    P = E**2 - a**2 + b**2
    root = np.sqrt((E**2 - (a + b)**2) * (E**2 - (a - b)**2))
    g = 2 * E / (P - root) if P < 0 else (P + root) / (2 * E * b**2)
    return g, root


def minus_dg(E, a, b):
    g, root = g_gap(E, a, b)
    return (1 + b**2 * g**2 - 2 * E * g) / root


def eta_limit(slope_value):
    return fraction * Gamma_t / (2 * slope_value)


# ------------------------------------------------------- independent numerics
def decimate(z, H00, H01):
    """Surface Green function of a semi-infinite lead by decimation."""
    one = np.eye(len(H00))
    surf = H00.astype(complex)
    bulk = surf.copy()
    a, b = H01.astype(complex), H01.conj().T.astype(complex)
    for count in range(1, 101):
        gb = np.linalg.inv(z * one - bulk)
        agb, bga = a @ gb @ b, b @ gb @ a
        surf = surf + agb
        bulk = bulk + agb + bga
        a, b = a @ gb @ a, b @ gb @ b
        if max(np.abs(a).max(), np.abs(b).max()) < 1e-13:
            return np.linalg.inv(z * one - surf), count
    raise RuntimeError("decimation did not converge")


def g_chain(z, a, b):
    H00 = np.array([[0.0, -a], [-a, 0.0]])
    H01 = np.array([[0.0, 0.0], [-b, 0.0]])
    g, count = decimate(z, H00, H01)
    return g[0, 0], count


def finite_chain(cells, a, b):
    hops = np.array([a if j % 2 == 0 else b for j in range(2 * cells - 1)])
    return -np.diag(hops, 1) - np.diag(hops, -1)


slope = V**2 * minus_dg(E_r, t1, t2)
Sigma_r = V**2 * g_gap(E_r, t1, t2)[0]
eps0 = E_r - Sigma_r
Z = 1 / (1 + slope)
eta_max = eta_limit(slope)

# Slope from the spectral sum of a long diagonalized chain, several energies
H_long = finite_chain(300, t1, t2)
levels, vectors = np.linalg.eigh(H_long)
weights = vectors[0]**2
for E in (0.0, 0.1, E_r, 0.28):
    direct = np.sum(weights / (E - levels)**2)
    assert abs(direct / minus_dg(E, t1, t2) - 1) < 1e-4
direct_mid = V**2 * np.sum(weights / levels**2)
assert abs(direct_mid / (V**2 / (t1**2 - t2**2)) - 1) < 1e-8

# Slope as the norm of the evanescent tail
source = np.zeros(len(H_long))
source[0] = V
tail = np.linalg.solve(E_r * np.eye(len(H_long)) - H_long, source)
assert abs(tail @ tail / slope - 1) < 1e-8

# Upper and lower bounds, from small eta to eta far above the edge distance
bound_rows = []
for eta in (1e-3, 0.03, 0.1, 1.0):
    exact = -2 * V**2 * g_chain(E_r + 1j * eta, t1, t2)[0].imag
    linear = 2 * eta * slope
    assert linear / (1 + (eta / edge_distance)**2) < exact < linear
    bound_rows.append((eta, exact, linear))

# The permitted eta does what is asked of it
exact_at_limit = -2 * V**2 * g_chain(E_r + 1j * eta_max, t1, t2)[0].imag
assert abs(exact_at_limit / (fraction * Gamma_t) - 1) < 1e-6

# eta = 0 is usable in a clean gap
g_zero, steps_zero = g_chain(E_r + 0j, t1, t2)
assert abs(g_zero.imag) < 1e-14
assert abs(V**2 * g_zero.real - Sigma_r) < 1e-10

# Inverse-root growth of the slope at the band edge
near = []
for d in (1e-5, 1e-7):
    eta = 1e-3 * d
    near.append(-g_chain(half_gap - d + 1j * eta, t1, t2)[0].imag / eta)
assert abs(near[1] / near[0] / 10 - 1) < 0.03

# End state (weak bond first): broadening at its energy grows as 1/eta
end_weight = 1 - (t2 / t1)**2
for eta in (1e-4, 1e-6):
    exact = -2 * V**2 * g_chain(1j * eta, t2, t1)[0].imag
    assert abs(exact / (2 * V**2 * end_weight / eta) - 1) < 1e-4

# Width of the dressed level from complex eigenvalues of level + long chain
cells = 150
size = 2 * cells + 1
eta_pole = 2e-6
H_all = np.zeros((size, size), complex)
H_all[1:, 1:] = finite_chain(cells, t1, t2) - 1j * eta_pole * np.eye(size - 1)
H_all[0, 1] = H_all[1, 0] = V
H_all[0, 0] = eps0 - 0.5j * Gamma_t


def pole_width(matrix):
    ev = np.linalg.eigvals(matrix)
    return -2 * ev[np.argmin(abs(ev - E_r))].imag


width_lead = pole_width(H_all)
assert abs(width_lead / (Z * (Gamma_t + 2 * eta_pole * slope)) - 1) < 1e-5
H_all[0, 0] -= 1j * eta_pole
width_all = pole_width(H_all)
assert abs(width_all / (Z * Gamma_t + 2 * eta_pole) - 1) < 1e-5


# False transmission and its energy integral
def false_peak(eta):
    sp = 2 * eta * slope
    return 4 * sp * Gamma_t / (sp + Gamma_t)**2


def false_rate_width(eta):
    sp = 2 * eta * slope
    return Z * sp * Gamma_t / (sp + Gamma_t)


eta_equal = Gamma_t / (2 * slope)
for eta in (eta_equal, 10 * eta_equal):
    half_width = 0.5 * Z * (Gamma_t + 2 * eta * slope)
    theta = np.linspace(-np.pi / 2 + 1e-3, np.pi / 2 - 1e-3, 401)
    trans = np.empty_like(theta)
    for i, E in enumerate(E_r + half_width * np.tan(theta)):
        Sig = V**2 * g_chain(E + 1j * eta, t1, t2)[0]
        G = 1 / (E - eps0 - Sig + 0.5j * Gamma_t)
        trans[i] = -2 * Sig.imag * Gamma_t * abs(G)**2
    y = trans * half_width / np.cos(theta)**2
    integral = np.sum(0.5 * (y[1:] + y[:-1]) * np.diff(theta))
    assert abs(trans.max() / false_peak(eta) - 1) < 1e-4
    # the cut tails of the Lorentzian hold 6e-4 of the integral
    assert abs(integral / (2 * np.pi) / false_rate_width(eta) - 1) < 2e-3

# Full nanotube: reduction to modes, matrix bounds, coupling to one end atom
H00 = np.zeros((2 * n_tube, 2 * n_tube))
H01 = np.zeros_like(H00)
for j in range(n_tube):
    for k in (j, (j - 1) % n_tube):
        H00[j, n_tube + k] = H00[n_tube + k, j] = -t_cc
    H01[n_tube + j, j] = -t_cc
h = 1e-5
g_plus = decimate(E_r + h, H00, H01)[0]
g_minus = decimate(E_r - h, H00, H01)[0]
slope_matrix = -(g_plus - g_minus) / (2 * h)
ring = np.exp(2j * np.pi * q_mode * np.arange(n_tube) / n_tube)
ring = ring / np.sqrt(n_tube)
block = slope_matrix[:n_tube, :n_tube]
assert abs((ring.conj() @ block @ ring).real / minus_dg(E_r, t1, t2) - 1) < 1e-4
eta_m = 0.05
g_eta = decimate(E_r + 1j * eta_m, H00, H01)[0]
broad = 1j * (g_eta - g_eta.conj().T)
upper = 2 * eta_m * slope_matrix
lower = upper / (1 + (eta_m / edge_distance)**2)
for difference in (upper - broad, broad - lower):
    sym = 0.5 * (difference + difference.conj().T)
    assert np.linalg.eigvalsh(sym).min() > -1e-5   # finite-difference error
mode_hops = [2 * t_cc * abs(np.cos(np.pi * q / n_tube)) for q in range(n_tube)]
slope_atom = V**2 * np.mean([minus_dg(E_r, a, t_cc) for a in mode_hops])
assert abs(V**2 * block[0, 0].real / slope_atom - 1) < 1e-4
assert min(abs(a - t_cc) for a in mode_hops) > half_gap - 1e-12
end_modes = sum(a < t_cc for a in mode_hops)

# ------------------------------------------------ sizes of neglected effects
kappa = np.arccosh((t1**2 + t2**2 - E_r**2) / (2 * t1 * t2)) / cell
metal_width = 2 * t_cc


def genuine_width(cells_between):
    g = 1 / (E_r + 0.5j * metal_width)
    for c in range(cells_between):
        g = 1 / (E_r - t1**2 * g)
        if c < cells_between - 1:
            g = 1 / (E_r - t2**2 * g)
    return -2 * V**2 * g.imag


ratio = genuine_width(81) / genuine_width(80)
assert abs(ratio / np.exp(-2 * kappa * cell) - 1) < 1e-5
needed = 1
while genuine_width(needed) > fraction * Gamma_t:
    needed += 1

t1_curved = t1 * np.cos(np.pi / n_tube)
slope_curved = V**2 * minus_dg(E_r, t1_curved, t2)
t1_wide = t2 + 1.5 * (t1 - t2)
slope_wide = V**2 * minus_dg(E_r, t1_wide, t2)
assert slope_wide < slope < slope_curved
eps_r = 4.0
charging = const.e / (4 * np.pi * const.epsilon_0 * eps_r * diameter * 1e-9)


def current_pA(width):
    return const.e * width / HBAR * 1e12


# -------------------------------------------------------------------- output
print(f"tube (n,0) n = {n_tube}, mode q = {q_mode}, diameter = {diameter:.3f} nm")
print(f"hopping t = {t_cc} eV, bond = {bond} nm, chain cell = {cell:.3f} nm")
print(f"t1 = {t1:.4f} eV, t2 = {t2:.4f} eV")
print(f"half gap = {half_gap:.4f} eV, full gap = {2*half_gap:.4f} eV")
print(f"V = {V} eV, E_r = {E_r} eV, edge distance = {edge_distance:.4f} eV")
print(f"Gamma_t = {Gamma_t*1e6:.3f} ueV, allowed fraction f = {fraction}")
print(f"g(E_r) = {g_gap(E_r, t1, t2)[0]:.5f} 1/eV")
print(f"sqrt(D) at E_r = {g_gap(E_r, t1, t2)[1]:.5f} eV^2")
print(f"-dg/dE at E_r = {minus_dg(E_r, t1, t2):.5f} 1/eV^2")
print(f"Sigma(E_r) = {Sigma_r:.5f} eV, bare level = {eps0:.5f} eV")
print(f"slope -dSigma/dE = {slope:.5f}, Z = {Z:.5f}")
print(f"tail norm from linear solve = {tail @ tail:.5f}")
print(f"permitted eta = {eta_max*1e9:.3f} neV = {eta_max/HARTREE:.3e} hartree")
print(f"exact broadening at that eta = {exact_at_limit*1e9:.4f} neV")
print(f"permitted eta if also on device = {eta_limit(1+slope)*1e9:.3f} neV")
print(f"eta giving Gamma_sp = Gamma_t: {eta_equal*1e6:.3f} ueV")
for eta, exact, linear in bound_rows:
    print(f"eta = {eta:5.3f} eV: exact {exact:.6f}, estimate {linear:.6f} eV")
for E in (0.0, 0.1, 0.2, 0.29):
    s = V**2 * minus_dg(E, t1, t2)
    print(f"E = {E:.2f} eV: slope {s:.4f}, permitted eta {eta_limit(s)*1e9:.2f} neV")
print(f"pole test, eta = {eta_pole*1e6:.1f} ueV in lead: {width_lead*1e6:.4f} ueV")
print(f"pole test, same eta everywhere: {width_all*1e6:.4f} ueV")
print(f"decimation steps at eta = 0: {steps_zero}")
print(f"careless eta = {eta_careless*1e3:.2f} meV:")
print(f"  Gamma_sp = {2*eta_careless*slope*1e6:.2f} ueV")
print(f"  false peak transmission = {false_peak(eta_careless):.4f}")
print(f"  false current = {current_pA(false_rate_width(eta_careless)):.1f} pA")
print(f"permitted eta: false peak = {false_peak(eta_max):.4f}")
print(f"  false current = {current_pA(false_rate_width(eta_max)):.2f} pA")
print(f"true tunnel rate Z Gamma_t/hbar = {Z*Gamma_t/HBAR:.3e} 1/s")
print(f"decay length of lead density 1/(2 kappa) = {1/(2*kappa):.3f} nm")
print(f"metal width at far lead end = {metal_width:.1f} eV")
print(f"lead length for genuine leak < f Gamma_t: {needed*cell:.1f} nm")
print(f"kT at 4 K = {KB*4*1e3:.3f} meV, at 300 K = {KB*300*1e3:.2f} meV")
print(f"log10 Boltzmann factor to edge, 4 K: "
      f"{-edge_distance/(KB*4)/np.log(10):.0f}")
print(f"Boltzmann factor to edge, 300 K: {np.exp(-edge_distance/(KB*300)):.4f}")
print(f"pi misalignment alone (overstates curvature): half gap {abs(t1_curved-t2):.4f} eV, "
      f"eta {eta_limit(slope_curved)*1e9:.2f} neV")
print(f"gap x 1.5 (only the first hopping raised): half gap {t1_wide-t2:.4f} eV, "
      f"eta {eta_limit(slope_wide)*1e9:.2f} neV")
print(f"charging energy (eps_r = {eps_r:.0f}) = {charging:.3f} eV")
print(f"one-atom contact: {end_modes} end-state modes, slope {slope_atom:.4f}")
print(f"  permitted eta = {eta_limit(slope_atom)*1e9:.3f} neV")
print("every check passed")
```

Running it gives:

```
tube (n,0) n = 16, mode q = 5, diameter = 1.253 nm
hopping t = 2.7 eV, bond = 0.142 nm, chain cell = 0.213 nm
t1 = 3.0001 eV, t2 = 2.7000 eV
half gap = 0.3001 eV, full gap = 0.6002 eV
V = 0.5 eV, E_r = 0.2 eV, edge distance = 0.1001 eV
Gamma_t = 1.000 ueV, allowed fraction f = 0.01
g(E_r) = -0.13583 1/eV
sqrt(D) at E_r = 1.27440 eV^2
-dg/dE at E_r = 0.93286 1/eV^2
Sigma(E_r) = -0.03396 eV, bare level = 0.23396 eV
slope -dSigma/dE = 0.23321, Z = 0.81089
tail norm from linear solve = 0.23321
permitted eta = 21.440 neV = 7.879e-10 hartree
exact broadening at that eta = 10.0000 neV
permitted eta if also on device = 4.054 neV
eta giving Gamma_sp = Gamma_t: 2.144 ueV
eta = 0.001 eV: exact 0.000466, estimate 0.000466 eV
eta = 0.030 eV: exact 0.013771, estimate 0.013993 eV
eta = 0.100 eV: exact 0.040623, estimate 0.046643 eV
eta = 1.000 eV: exact 0.115468, estimate 0.466428 eV
E = 0.00 eV: slope 0.1462, permitted eta 34.21 neV
E = 0.10 eV: slope 0.1610, permitted eta 31.05 neV
E = 0.20 eV: slope 0.2332, permitted eta 21.44 neV
E = 0.29 eV: slope 0.9896, permitted eta 5.05 neV
pole test, eta = 2.0 ueV in lead: 1.5673 ueV
pole test, same eta everywhere: 4.8109 ueV
decimation steps at eta = 0: 9
careless eta = 0.10 meV:
  Gamma_sp = 46.64 ueV
  false peak transmission = 0.0822
  false current = 193.2 pA
permitted eta: false peak = 0.0392
  false current = 1.95 pA
true tunnel rate Z Gamma_t/hbar = 1.232e+09 1/s
decay length of lead density 1/(2 kappa) = 1.355 nm
metal width at far lead end = 5.4 eV
lead length for genuine leak < f Gamma_t: 22.2 nm
kT at 4 K = 0.345 meV, at 300 K = 25.85 meV
log10 Boltzmann factor to edge, 4 K: -126
Boltzmann factor to edge, 300 K: 0.0208
pi misalignment alone (overstates curvature): half gap 0.2424 eV, eta 11.53 neV
gap x 1.5 (only the first hopping raised): half gap 0.4501 eV, eta 43.66 neV
charging energy (eps_r = 4) = 0.287 eV
one-atom contact: 5 end-state modes, slope 1.4241
  permitted eta = 3.511 neV
every check passed
```
